**A metal gate fills the Coulomb gap and turns hopping back towards Mott's law**

The program treats localised electrons in a plane at distance d from a metal gate, with pair repulsion U(r), density of states g, localisation length ξ and ln R = S ∝ T^(−p). It asserts that the plane integral of U is 4πe²d/κ, that r²U peaks at 1.57d, and that the self-consistent equation gives a linear gap without the gate and the predicted cusp with it. It also asserts that p is close to 1/2 when warm and 1/3 when cold in a case with widely separated regimes, both from the optimum hop and from percolation on random resistor networks. Relaxed disordered lattices must show the lowest energies filling as the gate approaches. The output gives a floor g(0) ≈ 0.11 κ/(e²d) for a large bare density of states. For a GaAs/AlGaAs channel with rough typical inputs, the hop reaches 1.57d at about 1.9 K, though the gate already lowers p at shorter hops. In the model of this channel, which takes a constant bare density of states, p peaks at only 0.43, near 9 K, and drifts down to 0.37 at 0.05 K, so neither law appears in pure form. The program also sizes some neglected effects, and of these the electron-hole attraction is the largest at 1.9 K. The finite depth of the filled band is not among them and can matter as much.

## Verification by program

```python
"""Result under test: a metal gate at distance d from a plane of localised
electrons leaves a finite density of states g(0) at the Fermi level, so that
hopping, ln R = S ~ T^-p, goes from p = 1/2 towards p = 1/3 on cooling.
Reduced units: length d, energy E0 = e^2/(kappa d), density of states 1/(E0 d^2).
U(r): pair interaction; r(E): distance at which U = E; xi: localisation length;
g_bare: density of states without interaction; N(e): sites within +-e of the
Fermi level; theta = T/xi; s = S*xi; b: sites needed inside one hop circle.
The self-consistent equation for g is a closure; lattice relaxation checks it."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize_scalar, brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree
from scipy.special import j0

rng = np.random.default_rng(12)
b = 3.2


def U_gate(r):
    root = np.sqrt(r * r + 4.0)
    return 4.0 / (r * root * (root + r))     # = 1/r - 1/root, without cancellation


# ---------- interaction, its plane integral, and the packing bound ----------
image_part = quad(lambda q: j0(1.7 * q) * np.exp(-2 * q), 0, 40, limit=300)[0]
assert abs(1 / 1.7 - image_part - U_gate(1.7)) < 1e-7
plane_integral = quad(lambda r: 2 * np.pi * r * U_gate(r), 0, np.inf)[0]
assert abs(plane_integral - 4 * np.pi) < 1e-5
best = minimize_scalar(lambda r: -r * r * U_gate(r), bounds=(0.1, 10),
                       method="bounded", options={"xatol": 1e-9})
r_star = 2 * np.sqrt((np.sqrt(5) - 1) / 2)
assert abs(best.x - r_star) < 1e-5

log_r = np.linspace(np.log(1e-14), np.log(1e8), 40000)
log_U = np.log(U_gate(np.exp(log_r)))


def r2_gate(E):
    return np.exp(2 * np.interp(np.log(E), log_U[::-1], log_r[::-1]))


def r2_coulomb(E):
    return E ** -2.0


# ---------- self-consistent density of states ----------
u = np.linspace(np.log(1e-18), np.log(1e12), 470)
e = np.exp(u)
du = u[1] - u[0]
pair_sum = e[:, None] + e[None, :]
area_from_energy = np.sum(np.pi * r2_gate(e) * e) * du
assert abs(area_from_energy / plane_integral - 1) < 1e-3


def solve_g(r2, g_bare, guess):
    K = 0.5 * np.pi * r2(pair_sum) * e[None, :] * du
    y = -np.log(1 / g_bare + 1 / guess)

    def residual(z):
        return z - np.log(g_bare) + K @ np.exp(z)
    F = residual(y)
    for _ in range(100):
        if np.max(np.abs(F)) < 1e-10:
            break
        step = np.linalg.solve(np.eye(len(y)) + K * np.exp(y)[None, :], -F)
        step = np.clip(step, -3, 3)
        scale = 1.0
        while scale > 1e-4:
            F_new = residual(y + scale * step)
            if np.linalg.norm(F_new) < np.linalg.norm(F):
                break
            scale /= 2
        y = y + scale * step
        F = residual(y)
    assert np.max(np.abs(F)) < 1e-8
    return np.exp(y)


def gated(g_bare):
    return solve_g(r2_gate, g_bare, 0.1 + 0.64 * e)


def open_plane(g_bare):
    return solve_g(r2_coulomb, g_bare, 0.64 * e)


g_open_test = open_plane(1.0)
i7 = np.argmin(np.abs(e - 1e-7))
slope_open = g_open_test[i7] / e[i7]
assert abs(slope_open * np.pi / 2 - 1) < 0.03
# control: U = r^(-3/2) also has a divergent plane integral, hence a gap
g_control = solve_g(lambda E: E ** (-4 / 3), 1.0, 0.21 * e ** (1 / 3))
i5 = np.argmin(np.abs(e - 1e-5))
control_power = np.log(g_control[i5] / g_control[i7]) / (u[i5] - u[i7])
assert abs(control_power - 1 / 3) < 0.02
g_wide5, g_wide = gated(1e5), gated(1e7)
assert abs(g_wide5[0] / g_wide[0] - 1) < 0.06
cusp_numeric = np.log(g_wide[i7] / g_wide[0])
cusp_formula = 1.5 * np.pi * 2 ** (2 / 3) * g_wide[0] * e[i7] ** (1 / 3)
assert abs(cusp_numeric / cusp_formula - 1) < 0.05


# ---------- hopping exponent from the optimum hop ----------
def counting(g):
    integral = CubicSpline(u, g * e).antiderivative()
    return CubicSpline(u, np.log(2 * (integral(u) + g[0] * e[0])))


def hop(logN, theta):
    def cost(v):
        return 2 * np.sqrt(b / np.pi) * np.exp(-logN(v) / 2) + np.exp(v) / theta
    k = int(np.argmin(cost(u)))
    v = minimize_scalar(cost, bounds=(u[k - 1], u[k + 1]), method="bounded",
                        options={"xatol": 1e-9}).x
    s = float(cost(v))
    energy = float(np.exp(v))
    return s, energy / theta / s, (s - energy / theta) / 2, energy


def network_s(logN, theta, sites=4000, samples=5):
    """Percolation threshold of random resistors on sites drawn from g."""
    s0 = hop(logN, theta)[0]
    top = 1.25
    e_max, r_max = theta * s0 * top, s0 * top / 2
    fine = np.linspace(np.log(e_max) - 14, np.log(e_max), 3000)
    cumulative = np.exp(logN(fine))
    L = np.sqrt(sites / cumulative[-1])
    found = []
    for _ in range(samples):
        xy = rng.uniform(0, L, (sites, 2))
        size = np.exp(np.interp(rng.uniform(0, cumulative[-1], sites),
                                cumulative, fine))
        level = size * rng.choice([-1, 1], sites)
        pairs = cKDTree(xy).query_pairs(r_max, output_type="ndarray")
        i, j = pairs[:, 0], pairs[:, 1]
        gap = (size[i] + size[j] + np.abs(level[i] - level[j])) / 2
        cost = (2 * np.hypot(*(xy[i] - xy[j]).T) + gap / theta) / s0
        left = xy[:, 0] < 0.25 * s0
        right = xy[:, 0] > L - 0.25 * s0
        low, high = 0.75, top
        for _ in range(8):
            mid = (low + high) / 2
            ok = cost < mid
            graph = coo_matrix((np.ones(ok.sum()), (i[ok], j[ok])),
                               shape=(sites, sites))
            label = connected_components(graph, directed=False)[1]
            if np.intersect1d(label[left], label[right]).size:
                high = mid
            else:
                low = mid
        found.append((low + high) / 2)
    return s0 * np.mean(found), np.mean(found)


N_wide = counting(g_wide)
p_es, p_mott = hop(N_wide, 4e5)[1], hop(N_wide, 4e-10)[1]
assert abs(p_es - 0.5) < 0.03 and abs(p_mott - 1 / 3) < 0.005
h1, h2 = hop(N_wide, 0.99)[0], hop(N_wide, 1.01)[0]
p_difference = -np.log(h2 / h1) / np.log(1.01 / 0.99)
assert abs(p_difference - hop(N_wide, 1.0)[1]) < 1e-3
net = [network_s(N_wide, t) for t in (4e6, 4e4, 4e-7, 4e-10)]
p_net_es = np.log(net[1][0] / net[0][0]) / np.log(1e2)
p_net_mott = np.log(net[3][0] / net[2][0]) / np.log(1e3)
assert abs(p_net_es - 0.5) < 0.03 and abs(p_net_mott - 1 / 3) < 0.02
assert all(0.85 < item[1] < 1.2 for item in net)

# ---------- relaxed disordered lattice: the gap seen directly ----------
side, copies = 20, 60
grid = np.array([(i, j) for i in range(side) for j in range(side)])
delta = np.abs(grid[:, None] - grid[None, :])
delta = np.minimum(delta, side - delta)
distance = np.sqrt((delta ** 2).sum(-1)) + np.eye(side * side)


def relaxed_levels(U):
    phi = rng.uniform(-1, 1, len(U))
    n = (phi < 0).astype(float)
    level = phi + U @ (n - 0.5)
    while True:
        wrong = np.where(n > 0.5, level, -level)
        k = int(np.argmax(wrong))
        if wrong[k] > 1e-11:
            change = 1 - 2 * n[k]
            n[k] += change
            level += change * U[k]
            continue
        full, empty = np.flatnonzero(n > 0.5), np.flatnonzero(n < 0.5)
        cost = level[empty][None, :] - level[full][:, None] - U[np.ix_(full, empty)]
        a, c = np.unravel_index(np.argmin(cost), cost.shape)
        if cost[a, c] > -1e-11:
            return level
        i, j = full[a], empty[c]
        n[i], n[j] = 0.0, 1.0
        level += U[j] - U[i]


lattice = {}
for name, gate in (("none", None), ("2", 2.0), ("1", 1.0)):
    U = 1 / distance
    if gate:
        U = U - 1 / np.sqrt(distance ** 2 + 4 * gate ** 2)
    np.fill_diagonal(U, 0.0)
    levels = np.abs(np.concatenate([relaxed_levels(U) for _ in range(copies)]))
    norm = levels.size * 0.3
    lattice[name] = (np.sum(levels < 0.15) / norm,
                     np.sum((levels >= 0.15) & (levels < 0.3)) / norm)
closure_1 = float(np.exp(counting(gated(0.5))(np.log(0.15)))) / 0.3
ratio_open = lattice["none"][1] / lattice["none"][0]
ratio_gate = lattice["1"][1] / lattice["1"][0]
assert lattice["none"][0] < lattice["2"][0] < lattice["1"][0]
assert lattice["1"][0] > 2 * lattice["none"][0]
assert ratio_open > 2 and ratio_gate < 0.75 * ratio_open
# the closure is only of order-one accuracy, and the lattice is coarse
assert 0.4 < lattice["1"][0] / closure_1 < 2.5

# ---------- gated GaAs/AlGaAs channel, rough typical inputs ----------
kappa, mass, d, xi = 12.5, 0.067, 80.0, 40.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9            # eV nm
kB = const.k / const.e                                              # eV/K
hbar2_m = const.hbar ** 2 / (mass * const.m_e) / const.e * 1e18     # eV nm^2
E0 = coulomb / (kappa * d)
g_band = 1 / (np.pi * hbar2_m)                                      # 1/(eV nm^2)
unit_g = 1 / (E0 * d * d)
G = g_band / unit_g
g_dev, g_half = gated(G), gated(G / 2)
N_dev, N_open = counting(g_dev), counting(open_plane(G))


def at(logN, T):
    s, p, r, energy = hop(logN, kB * T / E0 * d / xi)
    return s * d / xi, p, r * d, energy * E0


T_star = brentq(lambda T: at(N_dev, T)[2] - r_star * d, 0.01, 100)
S_star, p_star, r_hop, e_hop = at(N_dev, T_star)
scan = np.geomspace(0.05, 60, 150)
p_scan = np.array([at(N_dev, T)[1] for T in scan])
assert p_scan.max() - p_scan[0] > 0.03
per_cm2 = 1e11                      # 1/(eV nm^2) -> 1/(meV cm^2)

print(f"plane integral of U: {plane_integral:.4f} e^2 d/kappa")
print(f"r* / d = {r_star:.4f}; max of r^2 U = {-best.fun:.4f} e^2 d/kappa")
print(f"open plane slope g/e: {slope_open:.4f} kappa^2/e^4 (2/pi={2/np.pi:.4f})")
print(f"control r^-1.5: power of g = {control_power:.4f}")
print(f"g(0), g_bare=1e5: {g_wide5[0]:.4f}; 1e7: {g_wide[0]:.4f} kappa/(e^2 d)")
print(f"cusp ln[g/g(0)] at 1e-7 E0: {cusp_numeric:.5f}; formula {cusp_formula:.5f}")
print(f"wide case p: warm {p_es:.4f}, cold {p_mott:.4f}")
print(f"network p: warm {p_net_es:.4f}, cold {p_net_mott:.4f}")
print(f"network S / optimum S: warm {net[1][1]:.3f}, cold {net[3][1]:.3f}")
print(f"lattice: {side}x{side} sites, {copies} samples, disorder +-1 e^2/(kappa a)")
print("lattice g per site, unit kappa a/e^2, windows 0-0.15 and 0.15-0.30:")
for name, values in lattice.items():
    print(f"  gate distance/a {name}: {values[0]:.4f}  {values[1]:.4f}")
print(f"closure for gate distance/a 1, window 0-0.15: {closure_1:.4f}")
print(f"inputs: kappa {kappa}, mass {mass} m_e, d {d:.0f} nm, xi {xi:.0f} nm, b {b}")
print(f"E0 = {E0*1e3:.3f} meV = {E0/kB:.2f} K")
print(f"bare g = {g_band*per_cm2:.3e} /(meV cm^2) = {G:.3f} kappa/(e^2 d)")
print(f"gated g(0) = {g_dev[0]*unit_g*per_cm2:.3e} /(meV cm^2) = {g_dev[0]:.4f} reduced")
print(f"g(0)/bare g = {g_dev[0]/G:.4f}")
print("T(K) | gate: S, p, hop(nm), energy(meV) | no gate: S, p")
for T in (16, 8, 4, 2, 1, 0.5, 0.25, 0.05):
    S, p, r, en = at(N_dev, T)
    So, po = at(N_open, T)[:2]
    print(f"{T:5.2f} | {S:6.2f} {p:.3f} {r:6.1f} {en*1e3:.3f} | {So:6.2f} {po:.3f}")
print(f"largest p with gate: {p_scan.max():.3f} at {scan[p_scan.argmax()]:.1f} K")
print(f"hop reaches r* = {r_star*d:.1f} nm at T* = {T_star:.2f} K")
print(f"at T*: S = {S_star:.2f}, p = {p_star:.3f}, energy = {e_hop*1e3:.3f} meV")
R_star = const.h / const.e ** 2 * np.exp(S_star)
print(f"rough sheet resistance at T*, (h/e^2)exp(S): {R_star:.2e} ohm")
print("neglected effects:")
for T in (8, T_star, 0.25):
    r, en = at(N_dev, T)[2:]
    print(f"  pair attraction/hop energy at {T:.2f} K: {U_gate(r/d)*E0/en:.3f}")
print(f"  thermal filling kT*/hop energy: {kB*T_star/e_hop:.3f}")
print(f"  orbital size xi/hop length at T*: {xi/r_hop:.3f}")
barrier, layer, k_GaAs, k_AlGaAs = 0.25, 10.0, 12.9, 12.0
leak = 2 * d * np.sqrt(2 * barrier / hbar2_m)
print(f"  gate tunnelling exponent, {barrier} eV barrier: {leak:.1f}")
mismatch = (k_GaAs - k_AlGaAs) / (k_GaAs + k_AlGaAs)
print(f"  permittivity {k_GaAs}/{k_AlGaAs}, image fraction: {mismatch:.3f}")
print(f"  layer thickness {layer:.0f} nm, share of d: {layer/d:.3f}")
print(f"  g(0) if bare g is halved: {g_half[0]/g_dev[0]:.3f} of its value")
print("all tests passed")
```

Output:

```
plane integral of U: 12.5664 e^2 d/kappa
r* / d = 1.5723; max of r^2 U = 0.6006 e^2 d/kappa
open plane slope g/e: 0.6352 kappa^2/e^4 (2/pi=0.6366)
control r^-1.5: power of g = 0.3334
g(0), g_bare=1e5: 0.1117; 1e7: 0.1115 kappa/(e^2 d)
cusp ln[g/g(0)] at 1e-7 E0: 0.00389; formula 0.00388
wide case p: warm 0.4984, cold 0.3338
network p: warm 0.4980, cold 0.3334
network S / optimum S: warm 1.018, cold 1.003
lattice: 20x20 sites, 60 samples, disorder +-1 e^2/(kappa a)
lattice g per site, unit kappa a/e^2, windows 0-0.15 and 0.15-0.30:
  gate distance/a none: 0.0400  0.1268
  gate distance/a 2: 0.1026  0.2199
  gate distance/a 1: 0.1778  0.2975
closure for gate distance/a 1, window 0-0.15: 0.1863
inputs: kappa 12.5, mass 0.067 m_e, d 80 nm, xi 40 nm, b 3.2
E0 = 1.440 meV = 16.71 K
bare g = 2.799e+10 /(meV cm^2) = 2.579 kappa/(e^2 d)
gated g(0) = 1.409e+09 /(meV cm^2) = 0.1299 reduced
g(0)/bare g = 0.0504
T(K) | gate: S, p, hop(nm), energy(meV) | no gate: S, p
16.00 |   4.38 0.429   50.0 2.590 |   4.63 0.458
 8.00 |   5.90 0.430   67.3 1.748 |   6.38 0.469
 4.00 |   7.94 0.427   91.0 1.169 |   8.87 0.479
 2.00 |  10.66 0.421  123.4 0.773 |  12.41 0.488
 1.00 |  14.23 0.412  167.2 0.506 |  17.45 0.496
 0.50 |  18.87 0.402  225.6 0.327 |  24.67 0.502
 0.25 |  24.85 0.392  302.3 0.210 |  35.00 0.507
 0.05 |  45.85 0.370  577.4 0.073 |  79.56 0.512
largest p with gate: 0.430 at 9.4 K
hop reaches r* = 125.8 nm at T* = 1.91 K
at T*: S = 10.85, p = 0.421, energy = 0.753 meV
rough sheet resistance at T*, (h/e^2)exp(S): 1.34e+09 ohm
neglected effects:
  pair attraction/hop energy at 8.00 K: 0.600
  pair attraction/hop energy at 1.91 K: 0.465
  pair attraction/hop energy at 0.25 K: 0.211
  thermal filling kT*/hop energy: 0.219
  orbital size xi/hop length at T*: 0.318
  gate tunnelling exponent, 0.25 eV barrier: 106.1
  permittivity 12.9/12.0, image fraction: 0.036
  layer thickness 10 nm, share of d: 0.125
  g(0) if bare g is halved: 1.004 of its value
all tests passed
```
